# Potential of an External Point Charge Inside a Uniaxial Dielectric Half-Space: verification in Python

```python
"""Point charge outside a uniaxial dielectric half-space, optic axis normal to it.

Result under test (SI units, z = depth, charge q at z = -d in medium eps_e):
  phi(rho,z) = q / (2 pi eps0 (eps_e+kappa) sqrt(rho^2 + (d+z/gamma)^2))
  gamma = sqrt(eps33/eps11), kappa = sqrt(eps11*eps33)
eps33: relative permittivity along z; eps11: in the surface plane.
Mesh tests use d = 1, q = 1, eps0 = 1 and solve div(eps grad phi) = -charge.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import j0


def formula_inside(rho, z, eps_e, eps11, eps33, depth_factor=None):
    """Closed form for d = q = eps0 = 1; depth_factor replaces 1/gamma."""
    kappa = np.sqrt(eps11 * eps33)
    if depth_factor is None:
        depth_factor = np.sqrt(eps11 / eps33)
    return 1 / (2 * np.pi * (eps_e + kappa)
                * np.sqrt(rho**2 + (1 + depth_factor * z)**2))


def solve_on_mesh(eps_e, eps11, eps33, n, inverse_lambda_sq=0.0):
    """Finite-volume solution in cylindrical coordinates, grounded far box.

    inverse_lambda_sq adds linear screening by mobile charge inside.
    """
    step = 9.7 / n
    s = step * np.arange(n + 1)
    j = int(1.44 / step)
    scale = 2 / (np.sinh(s[j]) + np.sinh(s[j + 1]))
    half = scale * np.sinh(s)
    z_face = np.concatenate((-half[:0:-1], half))
    r_face = 0.5 * np.sinh(s)
    zc = (z_face[1:] + z_face[:-1]) / 2
    rc = (r_face[1:] + r_face[:-1]) / 2
    dz = np.diff(z_face)
    area = np.pi * np.diff(r_face**2)
    eps_z = np.where(zc > 0, eps33, eps_e)
    eps_r = np.where(zc > 0, eps11, eps_e)
    resist = dz / (2 * eps_z)
    link_z = area[None, :] / (resist[:-1] + resist[1:])[:, None]
    link_r = (eps_r * dz)[:, None] * (2 * np.pi * r_face[1:-1]
                                      / np.diff(rc))[None, :]
    diag = np.zeros((2 * n, n))
    diag[:-1] += link_z
    diag[1:] += link_z
    diag[:, :-1] += link_r
    diag[:, 1:] += link_r
    diag[0] += area / resist[0]
    diag[-1] += area / resist[-1]
    diag[:, -1] += 2 * np.pi * r_face[-1] * eps_r * dz / (r_face[-1] - rc[-1])
    diag += (np.where(zc > 0, eps33 * inverse_lambda_sq, 0.0) * dz)[:, None] \
        * area[None, :]
    idx = np.arange(2 * n * n).reshape(2 * n, n)
    a, b = idx[:-1].ravel(), idx[1:].ravel()
    c, e = idx[:, :-1].ravel(), idx[:, 1:].ravel()
    rows = np.concatenate((idx.ravel(), a, b, c, e))
    cols = np.concatenate((idx.ravel(), b, a, e, c))
    vals = np.concatenate((diag.ravel(), -link_z.ravel(), -link_z.ravel(),
                           -link_r.ravel(), -link_r.ravel()))
    matrix = coo_matrix((vals, (rows, cols))).tocsc()
    source = np.zeros(2 * n * n)
    source_row = n - 1 - j
    assert abs(zc[source_row] + 1) < 1e-10
    source[idx[source_row, 0]] = 1.0
    phi = spsolve(matrix, source, permc_spec="MMD_AT_PLUS_A")
    return rc, zc, phi.reshape(2 * n, n)


def mesh_error(solution, eps_e, eps11, eps33, depth_factor=None):
    """Largest relative deviation for rho < 3 d and 0 < z < 3 d."""
    rc, zc, phi = solution
    rows, cols = (zc > 0) & (zc < 3), rc < 3
    expected = formula_inside(rc[cols][None, :], zc[rows][:, None],
                              eps_e, eps11, eps33, depth_factor)
    return np.max(np.abs(phi[np.ix_(rows, cols)] / expected - 1))


def screened_axis_ratio(z, eps_e, eps11, eps33, inverse_lambda_sq):
    """Axial potential with linear screening / closed form without (d = 1)."""
    gam, kap = np.sqrt(eps33 / eps11), np.sqrt(eps11 * eps33)

    def integrand(k):
        decay = np.sqrt(k**2 / gam**2 + inverse_lambda_sq)
        return k * np.exp(-k - decay * z) / (eps_e * k + eps33 * decay)
    value = quad(integrand, 1e-12, 1, limit=300)[0] \
        + quad(integrand, 1, 60, limit=300)[0]
    return value * (eps_e + kap) * (1 + z / gam)


# Example: rough room-temperature permittivities of rutile TiO2, air outside
eps_e, eps11, eps33 = 1.0, 90.0, 170.0
gamma, kappa = np.sqrt(eps33 / eps11), np.sqrt(eps11 * eps33)

# Direct solution of the anisotropic equation against the closed form
mesh_n = 160
coarse = mesh_error(solve_on_mesh(eps_e, eps11, eps33, mesh_n // 2),
                    eps_e, eps11, eps33)
tio2 = solve_on_mesh(eps_e, eps11, eps33, mesh_n)
fine = mesh_error(tio2, eps_e, eps11, eps33)
unscaled = mesh_error(tio2, eps_e, eps11, eps33, 1.0)
inverse = mesh_error(tio2, eps_e, eps11, eps33, gamma)
model = solve_on_mesh(1.0, 2.0, 8.0, mesh_n)
model_error = mesh_error(model, 1.0, 2.0, 8.0)
# discretization error is of order (cell size / d)^2, below 1.5 % here
assert fine < 0.015 and model_error < 0.015
assert unscaled > 0.1 and inverse > 0.1

# Outside, materials of equal kappa must look alike
isotropic = solve_on_mesh(1.0, 4.0, 4.0, mesh_n)
rc, zc, phi_model = model
outer = np.ix_((zc < 0) & (zc > -3), rc < 3)
outer_difference = np.max(np.abs(phi_model[outer] / isotropic[2][outer] - 1))
assert outer_difference < 0.015

# Screened mode formula against the mesh, and its unscreened limit
test_screen = 0.3**2
rc, zc, phi_s = solve_on_mesh(eps_e, eps11, eps33, mesh_n, test_screen)
row = np.argmin(np.abs(zc - 1))
mesh_ratio = phi_s[row, 0] / formula_inside(0.0, zc[row], eps_e, eps11, eps33)
mode_ratio = screened_axis_ratio(zc[row], eps_e, eps11, eps33, test_screen)
screen_error = abs(mesh_ratio / mode_ratio - 1)
assert screen_error < 0.015 and mode_ratio < 0.9
assert abs(screened_axis_ratio(1.3, eps_e, eps11, eps33, 0.0) - 1) < 1e-7

# Bessel integral that sums the modes
bessel = quad(lambda k: j0(1.5 * k) * np.exp(-k), 0, 50, limit=300)[0]
assert abs(bessel - 1 / np.sqrt(1.5**2 + 1)) < 1e-8

# Differential equation and both interface conditions, exact derivatives
r, z, h, ee, e1, e3 = sp.symbols("r z h ee e1 e3", positive=True)
K = sp.sqrt(e1 * e3)
inside = 2 / (ee + K) / sp.sqrt(r**2 + (h + z * sp.sqrt(e1 / e3))**2)
outside = (1 / sp.sqrt(r**2 + (z + h)**2)
           - (K - ee) / (K + ee) / sp.sqrt(r**2 + (z - h)**2)) / ee
pde = e1 * (sp.diff(inside, r, 2) + sp.diff(inside, r) / r) \
    + e3 * sp.diff(inside, z, 2)
jump_phi = (inside - outside).subs(z, 0)
jump_d = (e3 * sp.diff(inside, z) - ee * sp.diff(outside, z)).subs(z, 0)
point = {r: sp.Rational(7, 5), z: sp.Rational(3, 4), h: sp.Rational(6, 5),
         ee: sp.Rational(3, 2), e1: 3, e3: 11}
for residual in (pde, jump_phi, jump_d):
    assert abs(sp.N(residual.subs(point), 30)) < 1e-20

# Worked example, lengths in nm and potentials in V
charge_number, height, temperature = 10, 10.0, 300.0
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # V nm per e


def potential(rho, depth, kap=kappa, gam=gamma):
    return 2 * coulomb * charge_number / (eps_e + kap) \
        / np.sqrt(rho**2 + (height + depth / gam)**2)


phi0 = potential(0, 0)
delta = 1e-3
field = -(potential(0, delta) - potential(0, 0)) / delta    # V/nm
assert abs(field / (phi0 / (gamma * height)) - 1) < 1e-3
assert abs(potential(0, gamma * height) / phi0 - 0.5) < 1e-12
assert abs(potential(np.sqrt(3) * height, 0) / phi0 - 0.5) < 1e-12

# Metal sphere with the same total charge: repeated images
radius = 5.0
reflect = (kappa - eps_e) / (kappa + eps_e)
q_list, s_list = [1.0], [0.0]
for _ in range(60):
    gap = 2 * height - s_list[-1]
    q_list.append(reflect * q_list[-1] * radius / gap)
    s_list.append(radius**2 / gap)
qs, ss = np.array(q_list), np.array(s_list)
qs *= charge_number / qs.sum()
tip_voltage = coulomb * qs[0] / radius
for cosine in (1.0, 0.0, -1.0):      # 1 = point nearest the surface
    to_charge = np.sqrt(radius**2 + ss**2 - 2 * radius * ss * cosine)
    far = 2 * height - ss
    image_s = 2 * height - ss
    to_image = np.sqrt(radius**2 + image_s**2 - 2 * radius * far * cosine)
    on_sphere = coulomb * np.sum(qs / to_charge - reflect * qs / to_image)
    assert abs(on_sphere / tip_voltage - 1) < 1e-9
tip_phi0 = 2 * coulomb / (eps_e + kappa) * np.sum(qs / (height - ss))
apex_field = coulomb * np.sum(qs / (radius - ss)**2 + reflect * qs
                              / (2 * height - ss - radius)**2)

# Mobile electrons: Debye length and upper bound on surface potential loss
density = 1e15                                              # cm^-3, assumed
thermal = const.k * temperature / const.e
debye = np.sqrt(const.epsilon_0 * eps33 * thermal
                / (const.e * density * 1e6)) * 1e9
enhancement = np.exp(phi0 / thermal)
screen_linear = 1 - screened_axis_ratio(0, eps_e, eps11, eps33,
                                        (height / debye)**2)
screen_bound = 1 - screened_axis_ratio(0, eps_e, eps11, eps33,
                                       enhancement * (height / debye)**2)

# Nonlinearity E = P/(eps0 chi) + beta P^3, beta assumed
beta = 1e10                                                 # V m^5/C^3
polarization = const.epsilon_0 * (eps33 - 1) * field * 1e9  # C/m^2
nonlinear = beta * polarization**2 * const.epsilon_0 * (eps33 - 1)

warm_change = potential(0, 0, kap=0.95 * kappa) / phi0 - 1

# Tunnelling through the gap, trapezoidal barrier of assumed height
barrier, gap_width = 4.0, height - radius                   # eV, nm
drop = tip_voltage - tip_phi0
assert 0 < drop < barrier
mean_root = 2 / 3 * (barrier**1.5 - (barrier - drop)**1.5) / drop
tunnel_log10 = -2 * np.sqrt(2 * const.m_e * const.e) / const.hbar \
    * gap_width * 1e-9 * mean_root / np.log(10)

print("TESTS")
print(f"mesh vs formula, TiO2, coarse mesh: {100*coarse:.2f} %")
print(f"mesh vs formula, TiO2, fine mesh: {100*fine:.2f} %")
print(f"mesh vs formula, eps11=2 eps33=8: {100*model_error:.2f} %")
print(f"mesh vs unscaled depth, TiO2: {100*unscaled:.1f} %")
print(f"mesh vs depth times gamma, TiO2: {100*inverse:.1f} %")
print(f"outer potential, (2,8) vs (4,4): {100*outer_difference:.2f} %")
print(f"screened mode formula vs mesh: {100*screen_error:.2f} %")
print("EXAMPLE")
print(f"eps_e, eps11, eps33: {eps_e:.0f}, {eps11:.0f}, {eps33:.0f}")
print(f"charge: {charge_number} e; height d: {height:.0f} nm")
print(f"temperature: {temperature:.0f} K")
print(f"gamma: {gamma:.4f}; kappa: {kappa:.2f}")
print(f"e/(4 pi eps0): {coulomb:.5f} V nm")
for depth in (0, 5, 10, 20, 40):
    print(f"depth {depth} nm: scaled depth {depth/gamma:.2f} nm, "
          f"phi {1e3*potential(0, depth):.2f} mV, "
          f"unscaled {1e3*potential(0, depth, gam=1.0):.2f} mV")
print(f"phi at rho 10 nm, depth 10 nm: {1e3*potential(10, 10):.2f} mV")
print(f"axial half-potential depth: {gamma*height:.2f} nm")
print(f"surface half-potential radius: {np.sqrt(3)*height:.2f} nm")
print(f"equivalent charge in unbounded crystal: "
      f"{2*kappa*charge_number/(eps_e+kappa):.2f} e")
print(f"field just inside, on axis: {10*field:.4f} MV/cm")
print(f"normal field just outside, on axis: {10*eps33*field/eps_e:.3f} MV/cm")
print("NEGLECTED EFFECTS")
print(f"sphere radius: {radius:.0f} nm; sphere voltage: {tip_voltage:.2f} V")
print(f"surface potential change, isolated metal sphere: {100*(tip_phi0/phi0-1):.2f} %")
print(f"air field at sphere apex: {10*apex_field:.2f} MV/cm")
print(f"assumed electron density: {density:.0e} cm^-3")
print(f"thermal voltage: {1e3*thermal:.2f} mV")
print(f"Debye length along axis: {debye:.0f} nm")
print(f"largest density enhancement exp(u0): {enhancement:.2f}")
print(f"surface potential loss, linear screening: {100*screen_linear:.2f} %")
print(f"surface potential loss, upper bound: {100*screen_bound:.2f} %")
print(f"assumed cubic coefficient: {beta:.0e} V m^5/C^3")
print(f"largest polarization, point charge: {100*polarization:.3f} uC/cm2")
print(f"cubic/linear field term: {100*nonlinear:.4f} %")
print(f"surface potential change, eps 5 % lower: {100*warm_change:.2f} %")
print(f"gap: {gap_width:.0f} nm; assumed barrier: {barrier:.0f} eV")
print(f"log10 of tunnelling probability, trapezoidal barrier: {tunnel_log10:.0f}")
print("OK")
```

Output:

```
TESTS
mesh vs formula, TiO2, coarse mesh: 0.39 %
mesh vs formula, TiO2, fine mesh: 0.08 %
mesh vs formula, eps11=2 eps33=8: 0.07 %
mesh vs unscaled depth, TiO2: 25.6 %
mesh vs depth times gamma, TiO2: 60.7 %
outer potential, (2,8) vs (4,4): 0.03 %
screened mode formula vs mesh: 0.09 %
EXAMPLE
eps_e, eps11, eps33: 1, 90, 170
charge: 10 e; height d: 10 nm
temperature: 300 K
gamma: 1.3744; kappa: 123.69
e/(4 pi eps0): 1.43996 V nm
depth 0 nm: scaled depth 0.00 nm, phi 23.10 mV, unscaled 23.10 mV
depth 5 nm: scaled depth 3.64 nm, phi 16.94 mV, unscaled 15.40 mV
depth 10 nm: scaled depth 7.28 nm, phi 13.37 mV, unscaled 11.55 mV
depth 20 nm: scaled depth 14.55 nm, phi 9.41 mV, unscaled 7.70 mV
depth 40 nm: scaled depth 29.10 nm, phi 5.91 mV, unscaled 4.62 mV
phi at rho 10 nm, depth 10 nm: 11.57 mV
axial half-potential depth: 13.74 nm
surface half-potential radius: 17.32 nm
equivalent charge in unbounded crystal: 19.84 e
field just inside, on axis: 0.0168 MV/cm
normal field just outside, on axis: 2.857 MV/cm
NEGLECTED EFFECTS
sphere radius: 5 nm; sphere voltage: 2.16 V
surface potential change, isolated metal sphere: 3.65 %
air field at sphere apex: 7.57 MV/cm
assumed electron density: 1e+15 cm^-3
thermal voltage: 25.85 mV
Debye length along axis: 493 nm
largest density enhancement exp(u0): 2.44
surface potential loss, linear screening: 2.61 %
surface potential loss, upper bound: 3.98 %
assumed cubic coefficient: 1e+10 V m^5/C^3
largest polarization, point charge: 0.251 uC/cm2
cubic/linear field term: 0.0095 %
surface potential change, eps 5 % lower: 5.22 %
gap: 5 nm; assumed barrier: 4 eV
log10 of tunnelling probability, trapezoidal barrier: -38
OK
```
